# Cabrera-Mott Oxide Thickness at a Given Growth Speed

## Problem

A thin oxide film grows at temperature $T=300$ K by field-assisted hopping of ions of charge $q=2e$. The prefactor speed is $u_0=100$ m/s, the zero-field barrier is $W=1.8$ eV, the activation distance is $a=0.2$ nm, and the potential drop across the film is $V=1.5$ V. At what film thickness $X$ has the growth speed fallen to $v=10^{-15}$ m/s?

The following assumptions define the Cabrera-Mott model used here.

- The potential drop $V>0$ stays constant during growth. Electrons pass through the film fast enough to maintain it.
- Space charge is neglected, so the field is uniform: $E=V/X$.
- One activated hop, the entry of an ion into the film, controls the growth. Loss of oxide by dissolution or evaporation is left out.
- The distance $a$ runs from the ion's well to the top of the barrier. It is half of a symmetric jump from well to well.
- The prefactor $u_0$ does not depend on the field.

The parameters are round model values and describe no particular material. Energies are in eV and lengths in nm, so a charge of $2e$ moving through 1 V exchanges 2 eV with the field.

## Hints

**Hint 1.** Draw the ion's energy along its path, then add the energy $-qEx$ due to the field. By how much does the barrier top move relative to the well?

**Hint 2.** Write the speed as a prefactor times a Boltzmann factor. Before dropping the hops that go backward, find what their neglect requires.

**Hint 3.** The thickness enters through $E=V/X$. Take the logarithm of the speed law and ask how high a barrier is compatible with the prescribed speed. The field must remove the rest of $W$.

**Hint 4.** Once you have a thickness, check that a barrier remains and that backward hops are negligible at that thickness.

## Full solution

### The barrier in a field

Let $x$ be the ion's position along the direction in which the field drives it, with the well at $x=0$ and the barrier top at $x=a$. The field adds $-qEx$ to the energy. The well is unchanged, while the top falls from $W$ to $W-qaE$. If well and top keep their positions, the forward barrier is

$$
B_+=W-qaE .
$$

The top on the other side lies at $x=-a$, where the added energy is $+qaE$. The backward barrier is therefore

$$
B_-=W+qaE .
$$

A sharply peaked landscape with straight flanks has this fixed-position property. Its flank rises from the well to the top with slope $W/a$. The field changes this slope to $W/a-qE$, which remains positive as long as $qaE<W$. The minimum then stays at $0$ and the maximum at $a$. A rounded landscape behaves differently, as the second variation shows.

### From hop rate to film speed

Let $N$ be the number of mobile ions per unit area, $\nu$ their attempt frequency, and $\Omega$ the oxide volume added per transferred ion. The forward flux is $N\nu e^{-B_+/kT}$, and multiplying it by $\Omega$ gives a speed. Hence $u_0=N\Omega\nu$. Backward hops have the same prefactor if their attempt frequency is also $\nu$ and the sites just inside the film are occupied as densely as the entry sites. With this additional assumption, the net speed is

$$
v=u_0\left[e^{-(W-qaE)/kT}-e^{-(W+qaE)/kT}\right].
$$

The ratio of the second term to the first is $e^{-2qaE/kT}$. When $2qaE\gg kT$, the backward term can be dropped. This is the high-field regime, in which

$$
v=u_0\exp\left[-\frac{W-qaV/X}{kT}\right],
$$

where $E=V/X$ has been inserted. A thicker film has a weaker field, hence a higher barrier and a lower speed.

### Solving for the thickness

Divide by $u_0$, take the logarithm, and multiply by $-kT$:

$$
kT\ln\frac{u_0}{v}=W-\frac{qaV}{X}.
$$

The left side is the barrier compatible with the speed $v$. Moving the field term to the left and the logarithm to the right gives

$$
\frac{qaV}{X}=W-kT\ln\frac{u_0}{v},
$$

and taking the reciprocal after division by $qaV$ gives

$$
\boxed{X=\frac{qaV}{W-kT\ln(u_0/v)}} .
$$

Two conditions limit this formula. A positive $X$ requires $kT\ln(u_0/v)<W$, that is, $v>v_0$ with

$$
v_0=u_0e^{-W/kT}.
$$

A remaining barrier requires $kT\ln(u_0/v)>0$, that is, $v<u_0$. The second condition is equivalent to $X>X_c$, where $X_c=qaV/W$ is the thickness at which the field removes the whole barrier.

### Numbers

The thermal energy is $kT=0.025852$ eV. The speed ratio is $u_0/v=10^{17}$, whose logarithm is $39.1439$. The allowed barrier is

$$
kT\ln\frac{u_0}{v}=0.025852\ \text{eV}\times39.1439=1.0119\ \text{eV}.
$$

The field must supply the difference:

$$
qaE=1.8\ \text{eV}-1.0119\ \text{eV}=0.7881\ \text{eV}.
$$

The numerator is

$$
qaV=2\times0.2\ \text{nm}\times1.5\ \text{eV}=0.600\ \text{eV nm},
$$

so that

$$
X=\frac{0.600\ \text{eV nm}}{0.7881\ \text{eV}}\approx0.761\ \text{nm}\approx14.4\ \text{bohr}.
$$

The corresponding field is $E=V/X=1.97$ V/nm. The same thickness follows numerically when the peaked landscape is tilted, its barriers are located by a search for extrema, and the net speed, backward hops included, is solved for $X$.

### Is the answer consistent?

The backward-to-forward ratio at this thickness is $3.3\times10^{-27}$, so the high-field form is well justified. The speed condition also holds, because $v_0=5.8\times10^{-29}$ m/s lies far below $v$, and $v$ lies far below $u_0$. Finally, $X_c=0.600/1.8=0.333$ nm is smaller than $X$, so a barrier remains.

These checks do not show that an oxide can sustain the field. At $1.97$ V/nm it exceeds the breakdown field of many thicker oxide films, which is of order 1 V/nm or lower. The continuum description is also under strain. A full jump of length $2a=0.4$ nm fits into the film about twice. A uniform field and a continuously variable thickness are then idealizations, and the third digit of $X$ belongs to the model. A reasonable reading is a film somewhat under one nanometre thick.

### Why this is called a limiting thickness

Define the length $X_1=qaV/kT=23.2$ nm. The high-field law becomes

$$
\ln v=\ln u_0-\frac{W}{kT}+\frac{X_1}{X}.
$$

Since $d(1/X)/d\ln X=-1/X$, its logarithmic slope is

$$
\frac{d\ln v}{d\ln X}=-\frac{X_1}{X}=-30.5 .
$$

A thickness increase of 1 percent thus lowers the speed by about 30 percent to first order. Conversely, a tenfold change in the chosen speed moves the thickness only modestly: $X=0.708$ nm at $10^{-14}$ m/s and $X=0.824$ nm at $10^{-16}$ m/s. The growth does not stop at $0.761$ nm, but the precise speed used to define "practically stopped" matters little.

The barrier height matters more. Differentiating the boxed formula at fixed $v$ gives

$$
\frac{dX}{X}=-\frac{dW}{W-kT\ln(u_0/v)}=-\frac{dW}{0.7881\ \text{eV}} .
$$

An increase of $0.1$ eV in $W$ therefore reduces $X$ by about 13 percent to first order. An error in $V$ or $a$ passes to $X$ in proportion. In particular, inserting the full jump length $2a$ for $a$ would double the answer.

### Two limits

As $T\to0$ at fixed $v$, the allowed barrier $kT\ln(u_0/v)$ vanishes and $X\to X_c$. Without thermal energy, the film grows until the field can no longer remove the barrier completely.

In the opposite limit, $v$ approaches $v_0$ from above and the boxed formula diverges. A thick film has a weak field, so backward hops matter if the inner sites are occupied as densely as assumed for the two-way speed law. Under that assumption, keeping both terms of the net speed gives

$$
v=v_0\left(e^{X_1/X}-e^{-X_1/X}\right)=2v_0\sinh\frac{X_1}{X},
$$

which has a positive solution $X$ for every $v>0$. For $X\gg X_1$, the approximation $\sinh s\approx s$ yields

$$
\frac{dX}{dt}\approx\frac{2v_0X_1}{X}.
$$

Multiplying by $X$ and integrating from a thickness $X_i$ at time $t_i$ gives the parabolic law

$$
X^2=X_i^2+4v_0X_1(t-t_i).
$$

If ions instead move on from the inner sites much faster than they can hop back, the one-way law remains valid and the speed tends to $v_0$. For the present parameters neither case has practical weight at 300 K. Already at $X=X_1$ the two-way speed is $2v_0\sinh1\approx1.4\times10^{-28}$ m/s.

## Variation 1: How long does the film take to get there?

**Question.** Starting from zero thickness, when does the film reach the thickness found above?

**Solution.** Let $v(x)$ be the speed at an intermediate thickness $x$, and let $y=X_1/X$. Dividing the high-field law at $x$ by the same law at $X$ cancels $u_0$ and $W$:

$$
v(x)=v\,e^{X_1/x-y}.
$$

The time is therefore

$$
t=\int_0^X\frac{dx}{v(x)}=\frac{e^y}{v}\int_0^Xe^{-X_1/x}\,dx .
$$

Integrate by parts, using $d(e^{-X_1/x})/dx=(X_1/x^2)e^{-X_1/x}$. The boundary term vanishes at $x=0$, so

$$
\int_0^Xe^{-X_1/x}dx=Xe^{-y}-X_1\int_0^X\frac{e^{-X_1/x}}{x}\,dx .
$$

With $s=X_1/x$ we have $dx/x=-ds/s$. The limits $x=0$ and $x=X$ become $s=\infty$ and $s=y$, and the minus sign reverses their order. The last integral is then the exponential integral $E_1(y)=\int_y^\infty e^{-s}s^{-1}ds$. Thus

$$
t=\frac{X-X_1e^yE_1(y)}{v}.
$$

For $y=30.5$ this gives $t=2.35\times10^4$ s, a matter of hours.

An estimate shows where this value comes from. Repeated integration by parts gives $e^yE_1(y)\approx1/y-1/y^2+2/y^3$ for large $y$. Since $X_1=yX$, the leading term cancels $X$, leaving

$$
t\approx\frac{X}{vy}\left(1-\frac2y\right)=\frac{X^2}{X_1v}\left(1-\frac{2X}{X_1}\right).
$$

The first factor is $2.50\times10^4$ s, and the correction reduces it to $2.33\times10^4$ s, within 1 percent of the full expression. The time is shorter than $X/v$ by a factor of about $y$ because the film grew much faster when it was thinner.

The lower part of the integral needs care. Below $X_c$ the formula gives speeds above $u_0$, although no barrier remains to justify an activated law. The formula assigns only $4.7\times10^{-14}$ s to this stage. The conclusion does not rest on that value: even at a mean speed as low as $1.4\times10^{-14}$ m/s, crossing $0.333$ nm would merely take a time comparable with $t$. Any much faster start leaves the result nearly unchanged.

After the film reaches $X$, its speed continues to fall. During a further interval of length $t$ it therefore gains less than $vt=0.023$ nm, or 3 percent of $X$. To leading order, inserting $v=v_0e^{X_1/X}$ into $t\approx X^2/(X_1v)$ and taking the logarithm gives

$$
\frac{X_1}{X}\approx\ln\frac{X^2}{X_1v_0t}.
$$

The $X^2$ inside the logarithm varies slowly, so $1/X$ falls nearly linearly with $\ln t$. This is the inverse logarithmic growth law.

## Variation 2: What if the barrier is rounded?

**Question.** Replace the peaked landscape by a cosine with the same zero-field height $W$ and distance $a$. At what thickness is the speed now $10^{-15}$ m/s?

**Solution.** With $\theta=\pi x/a$, the energy in the field is

$$
U=\frac W2(1-\cos\theta)-\frac{qaE}{\pi}\theta .
$$

Setting $dU/d\theta=0$ gives

$$
\sin\theta=g,\qquad g=\frac{2qaE}{\pi W}.
$$

For $0<g<1$, the well lies at $\theta_1=\arcsin g$ and the top at $\theta_2=\pi-\arcsin g$. The field moves them towards each other. Since $\cos\theta_1=-\cos\theta_2=\sqrt{1-g^2}$, their energy difference is

$$
B=W\sqrt{1-g^2}-\frac{qaE}{\pi}\left(\pi-2\arcsin g\right).
$$

The definition of $g$ gives $2qaE/\pi=Wg$, and hence

$$
B=W\left[\sqrt{1-g^2}+g\arcsin g\right]-qaE .
$$

For small $g$, $\sqrt{1-g^2}\approx1-g^2/2$ and $g\arcsin g\approx g^2$. The barrier is then approximately $W-qaE+Wg^2/2$. Two effects combine here. The distance between well and top has shrunk, so the ion gains less energy from the field, by about $Wg^2$. The zero-field energy difference between the shifted well and top is also smaller, by about $Wg^2/2$, which offsets half of that loss.

At the original thickness, $B=1.0823$ eV instead of $1.0119$ eV. The excess of $0.0704$ eV is $2.72\,kT$, so the film grows more slowly by a factor $e^{2.72}\approx15$. To recover the prescribed speed, the film must be thinner and its field stronger.

Let $p=qaE$. The quadratic correction is $Wg^2/2=2p^2/(\pi^2W)$, whose coefficient is $0.1126\ \text{eV}^{-1}$. With $p$ in eV, the condition $B=1.0119$ eV becomes

$$
p-0.1126\,p^2=0.7881 .
$$

The smaller root, which connects to the linear result when the correction is removed, is $p\approx0.874$ eV. It gives $X=0.600/0.874\approx0.686$ nm. Solving with the full expression for $B$ also gives $0.686$ nm, which is 9.9 percent below the fixed-position result.

The shape of the barrier thus changes the thickness by more than a factor of ten in the chosen speed does. The answer $0.761$ nm belongs to the linear barrier lowering of the standard Cabrera-Mott law. Intermediate values and further digits are listed in the numerical output.

## Computed values

```
temperature T = 300 K
prefactor speed u0 = 100 m/s
target speed v = 1e-15 m/s
zero-field barrier W = 1.8 eV
ion charge q = 2 e
activation distance a = 0.2 nm
potential drop V = 1.5 V
thermal energy kT = 0.025852 eV
product qaV = 0.600 eV nm
ln(u0/v) = 39.1439 (no unit)
allowed barrier kT ln(u0/v) = 1.0119 eV
required field lowering qaE = 0.7881 eV
thickness X, closed form = 0.7614 nm
thickness X, searched landscape = 0.7614 nm
thickness X, converted = 14.388 bohr
field E = V/X = 1.9701 V/nm
zero-field speed u0 exp(-W/kT) = 5.772e-29 m/s
vanishing-barrier thickness Xc = 0.3333 nm
backward/forward hop ratio = 3.33e-27 (no unit)
length X1 = qaV/kT = 23.209 nm
slope d ln v / d ln X = -30.483 (no unit)
thickness at ten times v = 0.7079 nm
thickness at v/10 = 0.8236 nm
growth time to X = 2.3481e+04 s
part of that time below Xc = 4.66e-14 s
cosine barrier height at X = 1.0823 eV
thickness for cosine barrier = 0.6858 nm
relative change for cosine barrier = -9.93 percent
```
